# The Chan–Nørskov capacitor correction for charge transfer at constant potential, part 2

A proton next to a metal electrode takes up an electron and becomes adsorbed hydrogen. In a small periodic cell this happens in every copy at once and changes the work function. The energy at constant potential is that of one event among \(N\to\infty\) cells.

Each neutral cell has area \(A\), with ions of charge \(qe\) (\(e>0\)) at distance \(d\) from the metal and relative permittivity \(\varepsilon_r\) between them; \(z\) points from the metal into the solution. Labels 1 and 2 mean before and after the step (for a barrier, 2 is the transition state), and \(\Delta q=q_2-q_1\). The work function outside the ions is \(\Phi=\Phi_0-q/C\), with \(1/C=e^2d/(\varepsilon_0\varepsilon_rA)\), an energy. The raw energy of the small cell is \(E_2-E_1\), and \(\Delta E_{\rm chem}\) is the chemical energy, independent of cell size. For charge averaged over the surface,

\[
\Delta E_N=\Delta E_{\rm chem}+\frac{q_1\Delta q}{C}+\frac{\Delta q^2}{2NC}. \tag{4}
\]

\[
\Delta E(\Phi_1)=E_2-E_1+\tfrac12\Delta q\,(\Phi_2-\Phi_1). \tag{7}
\]

\[
\Delta E(\Phi)=E_2-E_1-\Delta q\,(\Phi-\bar\Phi), \tag{9}
\]

where \(\bar\Phi=(\Phi_1+\Phi_2)/2\). "The formula" is the correction term in (7). The "true correction" is the large-cell limit minus the small-cell energy within the model under discussion. Part (g) treated a charge-dependent capacitance with \(\Phi=\Phi_0-(q+bq^2)/C\), whose differential capacitance is \(C/(1+2bq)\).

The copper-like example has a hexagonal cell of side 1.02 nm, \(A=0.901\) nm², \(d=0.30\) nm, \(\varepsilon_r=6\), \(1/C=1.004\) eV, \(\Phi_0=4.60\) eV and \(\Phi_1=3.596\) eV. The ion charge is 1 initially, 0.6 at the transition state and 0 finally. The barrier at constant \(\Phi_1\) is 0.698 eV. For full discharge, \(q=1\to0\), the raw energy is \(-0.202\) eV, the correction \(-0.502\) eV and the corrected energy \(-0.704\) eV.

Part (h) asks what happens if the product itself carries a dipole.

**Solution.** Let the event create a dipole between metal and ion plane which, when present in every cell, raises \(\Phi\) by \(\delta\). In one cell out of \(N\) it raises the averaged work function by \(\delta/N\). The ions, with total charge \(Nq_1+\Delta q\), then have the additional energy \(-(Nq_1+\Delta q)\delta/N\). The minus sign appears because a dipole that raises the energy of an electron outside lowers that of a positive ion. The averaged dipole layer also has an energy of its own, \(U_{dd}\) for one cell and \(U_{dd}/N\) when spread over \(N\) cells. Adding both to (4) of the first half gives

\[
\Delta E_N=\Delta E_{\rm chem}+\frac{q_1\Delta q}{C}-q_1\delta+\frac1N\Bigl[\frac{\Delta q^2}{2C}-\Delta q\,\delta+U_{dd}\Bigr].
\]

The true correction is minus the square bracket. The formula uses \(\Phi_2-\Phi_1=-\Delta q/C+\delta\) and gives \(-\Delta q^2/(2C)+\Delta q\,\delta/2\). The true correction minus the formula is therefore

\[
\tfrac12\Delta q\,\delta-U_{dd}. \tag{11}
\]

For \(\delta=0.10\) eV and \(\Delta q=-1\) the first term is \(-0.050\) eV. For the second, put the dipole charges \(\pm s\) on planes 0.05 nm apart. One elementary charge across this gap gives \(1.004\times0.05/0.30=0.167\) eV, so \(s=0.10/0.167=0.60\) and \(U_{dd}=\tfrac12s\delta=0.030\) eV. The total is \(-0.080\) eV.

Both terms rest on lateral averaging. At fixed \(\delta\), \(s\) grows as the planes approach each other, and \(U_{dd}\) grows without limit. It contains the energy of each dipole in its own averaged field, whereas the self-energy of a local dipole is the same for every \(N\) and belongs to \(\Delta E_{\rm chem}\). The first term likewise contains the averaged interaction of the discharged ion with the dipole formed in its own cell. Suppose instead that ions and dipoles are points on the same lateral sites, with the metal images of part (j) and the dipole charges at 0.05 and 0.10 nm from the metal. The interaction of one ion with the dipoles of all other cells is then 0.041 eV in magnitude instead of \(\delta=0.10\) eV, and the total changes from \(-0.080\) to about \(+0.007\) eV. Equation (11) therefore applies to laterally uniform layers, not to local dipoles.

### (i) Does the thickness of the ion layer matter?

**Solution.** Let the ion charge have a fixed normalized profile \(f(z)\) with mean position \(d\), and let \(F(z)=\int_z^\infty f\,dz'\) be the fraction lying beyond \(z\). By Gauss's law the field at \(z\) is proportional to \(F(z)\). The potential step is then proportional to

\[
\int_0^\infty F\,dz=\langle z\rangle=d,
\]

so the work function is the same as for a thin plane. The field energy is proportional to \(\int F^2dz\). Since \(F^2(z)\) is the probability that two independent positions \(z',z''\) both lie beyond \(z\),

\[
\int_0^\infty F^2dz=\langle\min(z',z'')\rangle=d-\tfrac12\langle|z'-z''|\rangle .
\]

For a Gaussian of standard deviation \(w\ll d\), the difference \(z'-z''\) is Gaussian with standard deviation \(\sqrt2\,w\), and its mean absolute value is \(2w/\sqrt\pi\). The true correction is therefore the formula multiplied by

\[
1-\frac{w}{\sqrt\pi\,d}. \tag{12}
\]

For \(w=0.05\) nm this is \(1-0.05/(1.772\times0.30)=0.906\). The formula is too large in magnitude by about a tenth of its value, because the work function is read outside the layer while part of the charge sits at a lower potential.

### (j) What is the true correction if the ions are points?

**Solution.** Put one ion of unit charge in each cell at height \(d\), with a perfect metal below and the permittivity \(\varepsilon_r\) everywhere above it. The metal acts on another ion like an opposite image charge at depth \(d\). Two ions at lateral distance \(r\) then interact with the energy

\[
w(r)=k\Bigl[\frac1r-\frac{1}{\sqrt{r^2+4d^2}}\Bigr],\qquad k=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}. \tag{13}
\]

The interaction of an ion with its own image is the same for every \(N\) and is counted in \(\Delta E_{\rm chem}\).

Let \(W_N\) be the sum of \(w\) from one ion to all its copies in a lattice with one ion per \(N\) cells, without the ion itself. Now discharge one ion in every group of \(N\) cells. Each discharged ion loses its interaction with all others, \(W_1\). Pairs in which both ions are discharged have then been subtracted twice, so half of \(W_N\) must be restored:

\[
\Delta U_N=-W_1+\tfrac12W_N. \tag{14}
\]

For \(N=1\) this is \(-\tfrac12W_1\), and for \(N\to\infty\) it is \(-W_1\). The true correction is \(-\tfrac12W_1\).

The formula gives \(-1/(2C)\), because the averaged work function does not depend on how the charge is distributed within the plane. To compare the two, average \(w\) over the surface:

\[
\frac1A\int_0^\infty w(r)\,2\pi r\,dr=\frac{2\pi k}{A}\Bigl[r-\sqrt{r^2+4d^2}\Bigr]_0^\infty=\frac{4\pi kd}{A}=\frac1C .
\]

The capacitor thus replaces a sum over separate ions by a continuous average that includes the region around \(r=0\), where no other ion can be. In the example \(W_1=0.392\) eV, while the average is 1.004 eV. The true correction is \(-0.196\) eV and the formula gives \(-0.502\) eV, an overcorrection of 0.31 eV. If such a cell had returned the raw energy \(-0.20\) eV, the value at constant potential would be \(-0.40\) eV and not \(-0.70\) eV.

The dependence on cell size also differs. For \(r\gg2d\), \(1/\sqrt{r^2+4d^2}\approx(1/r)(1-2d^2/r^2)\), so \(w\approx2kd^2/r^3\). Distances in the lattice of copies grow as \(\sqrt N\), and the error \(\tfrac12W_N\) falls as \(N^{-3/2}\), against \(N^{-1}\) for the capacitor. The computed errors, at fixed initial charge density, are:

| Supercell | Point ions (eV) | Capacitor (eV) |
|---|---|---|
| 1×1 | 0.196 | 0.502 |
| 2×2 | 0.027 | 0.126 |
| 3×3 | 0.008 | 0.056 |
| 6×6 | 0.001 | 0.014 |

An explicit count of all ion pairs before and after discharge in these four supercells agreed with (14) to within 0.0003 eV.

### (k) How far must the charge spread before the capacitor formula holds?

**Solution.** Give each ion a lateral Gaussian charge distribution with standard deviation \(\sigma\) in each direction. The two-dimensional Fourier transform of (13) is \(2\pi k(1-e^{-2Gd})/G\), and the two smeared charges multiply it by \(e^{-\sigma^2G^2}\). Summing over the reciprocal lattice includes the ion itself, which must be removed:

\[
W_1(\sigma)=\frac1A\sum_{\mathbf G}\frac{2\pi k(1-e^{-2Gd})}{G}e^{-\sigma^2G^2}-k\int_0^\infty(1-e^{-2Gd})e^{-\sigma^2G^2}dG .
\]

The term \(G\to0\) is \(4\pi kd/A=1/C\), the capacitor value. For large \(\sigma\) the other terms of the sum vanish. If also \(\sigma\gg d\), then \(1-e^{-2Gd}\approx2Gd\) in the integral, which becomes \(kd/\sigma^2\). Dividing by \(1/C\) gives the ratio of true correction to formula:

\[
C\,W_1(\sigma)\approx1-\frac{A}{4\pi\sigma^2}. \tag{15}
\]

The full expression gives 0.41, 0.61, 0.86, 0.94 and 0.99 for \(\sigma=0.1\), 0.3, 0.6, 1.0 and 3.0 nm. The standard deviation \(\sigma\) must reach about the cell side, 1.02 nm, before the formula is within some 6% of the true correction in this model.

### (l) How does the example compare with a real copper electrode?

**Solution.** A capacitance of 18 µF/cm² is of the usual order for a metal in a concentrated electrolyte. The initial potential is not typical of plating. With the hydrogen reference at roughly 4.44 eV, and if there is no further potential step between the ion plane and the vacuum outside the solution, \(\Phi_1=3.60\) eV corresponds to \(-0.84\) V, far below the range of ordinary acid copper plating. This figure rests on the model value \(\Phi_0=4.60\) eV, which places the potential of zero charge at \(+0.16\) V; the value for a real copper surface depends on the face and the electrolyte, and it shifts \(\Phi_1\) by the same amount. One proton on 0.9 nm² means 17.8 µC/cm² and a field of 33 MV/cm, so a constant permittivity is doubtful. Equation (9) moves the barrier to 0 V: \(0.698+0.4\times(4.44-3.596)=1.04\) eV, if the charge of the transition state stays the same and the laterally averaged capacitor describes the interface at both potentials. In a 1 mol/L electrolyte with singly charged ions, a simple diffuse-layer estimate adds a potential drop of 0.06 V at this surface charge, which the cell lacks. A patch of one cell's area that exchanges charge with a reservoir has a thermal potential spread of \(\sqrt{k_BT/C}=0.16\) V. Proton zero-point energy and solvent entropy are left out.

Of the errors sized here, the discreteness of the ions is the largest, at 0.31 eV for full discharge, but this value belongs to point charges with permittivity 6 everywhere above the metal. If the region beyond the ion plane has the permittivity of bulk water, 78.5, and the ions lie exactly on the boundary, the lattice sum gives an overcorrection of only about 0.06 eV. This value is sensitive to the position of the boundary: it is 0.12 eV if the high permittivity begins 0.05 nm beyond the ions and 0.16 eV if it begins 0.10 nm beyond them. The electronic spread of a hydrated proton will change it further, by an amount not computed here. A series of supercells with the same initial charge density and one event each can test (7). An approach faster than \(1/N\), near \(N^{-3/2}\), shows that the linear, laterally averaged capacitor does not describe the cell. Discrete charges are one possible cause. A differential capacitance five times larger at the initial than at the final charge can look similar: for full discharge and the form of part (g) with \(b=-0.4\), the error falls as about \(N^{-1.4}\) between the 1×1 and 2×2 cells (about \(N^{-1.2}\) if the capacitance is instead linear in \(q\)), but the exponent returns towards \(-1\) in larger cells. Conversely, an approach close to \(1/N\) does not rule out discrete charges. With permittivity 78.5 beyond the ion plane, the error for point ions falls only as \(N^{-1.1}\) to \(N^{-1.2}\) up to 6×6 cells. For the point ions of part (j), (7) overcorrects. For a local dipole formed without charge transfer it gives no correction at all, although the dipoles in neighbouring cells interact. If the raw energy of two small cells, plotted against \(1/N\), has the slope \(-\tfrac12\Delta q(\Phi_2-\Phi_1)\) taken from the smallest cell, this is consistent with (7) but does not prove it. In the model of part (k) with \(\sigma=0.6\) nm, the slope between the 1×1 and 2×2 cells is within 1% of this value, yet (7) overcorrects by 0.07 eV; between the 2×2 and 3×3 cells the slope falls to 70% of it. The safest check is to enlarge the cell until the raw energy itself stops changing, but a small last change is not yet a small error. For the capacitor of the example, the step from 5×5 to 6×6 cells changes the raw energy by 0.006 eV, while 0.014 eV is still missing. Enlarging a cell that holds a single proton is a different series, because its initial charge density and \(\Phi_1\) change with the area. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
cell side 1.02 nm, area 0.9010 nm2
ion distance 0.30 nm, relative permittivity 6.0
capacitance per area 17.71 uF/cm2
inverse capacitance per cell 1.0042 V per e
zero-charge work function 4.60 eV
ion charges initial, TS, final 1.0, 0.6, 0.0 e
chemical barrier 1.10 eV, reaction 0.30 eV
initial work function Phi1 3.5958 eV
Phi1 on hydrogen scale (level 4.44 eV) -0.84 V
barrier: work function of end state 3.9975 eV
barrier: raw cell energy 0.7787 eV
barrier: correction -0.0803 eV
barrier: energy at constant Phi1 0.6983 eV
reaction: work function of end state 4.6000 eV
reaction: raw cell energy -0.2021 eV
reaction: correction -0.5021 eV
reaction: energy at constant Phi1 -0.7042 eV
reaction energy at constant Phi2 0.3000 eV
mean work function, reaction 4.0979 eV
thermal energy at 298.15 K 0.02569 eV
rate factor from barrier correction 22.8
N=1: raw -0.2021 eV, dPhi 1.0042 eV, corrected -0.7042 eV
N=2: raw -0.4531 eV, dPhi 0.5021 eV, corrected -0.7042 eV
N=4: raw -0.5786 eV, dPhi 0.2510 eV, corrected -0.7042 eV
N=9: raw -0.6484 eV, dPhi 0.1116 eV, corrected -0.7042 eV
Neglected effects, full discharge:
capacitance bend b=0.2: exact minus formula -0.0335 eV
dipole shift 0.10 eV: exact minus formula -0.0798 eV
  of which dq*delta/2 -0.0500 eV, dipole-layer energy 0.0299 eV
ion layer width 0.05 nm: true/formula correction 0.906
surface charge 17.78 uC/cm2
field in layer 33.5 MV/cm
diffuse-layer drop, 1 mol/L 0.062 V
thermal spread of potential, one cell 0.161 V
point ions: lattice sum W 0.3923 eV, area average 1.0042 eV
point ions: true correction -0.1962 eV
point ions: true minus formula 0.3059 eV
1x1 cells: size error point 0.1962 eV, capacitor 0.5021 eV
2x2 cells: size error point 0.0270 eV, capacitor 0.1255 eV
3x3 cells: size error point 0.0082 eV, capacitor 0.0558 eV
6x6 cells: size error point 0.0010 eV, capacitor 0.0139 eV
lateral spread 0.1 nm: true/formula correction 0.405
lateral spread 0.3 nm: true/formula correction 0.610
lateral spread 0.6 nm: true/formula correction 0.864
lateral spread 1.0 nm: true/formula correction 0.944
lateral spread 3.0 nm: true/formula correction 0.993
```
